# Tauc-Lorentz Permittivity by Alternate-Point Kramers-Kronig Quadrature: Error Laws and Closed Form: a program that tests the result

```python
"""
Result under test: the real permittivity of a Tauc-Lorentz oscillator,
    eps1(E) = eps_inf + (2/pi) P int_Eg^inf x eps2(x)/(x^2-E^2) dx,
    eps2(x) = A E0 C (x-Eg)^2 / (x D(x)),  D(x) = (x^2-E0^2)^2 + C^2 x^2,
computed by the alternate-point rule (nodes E+(2k+1)h, weight 2h), converges
to the five-term closed form.  At a fixed E other than Eg the error is of
order h^4 when the gap Eg is on the energy grid and h^3 when it is off the grid.
It is of order h^2 at E = Eg and at a fixed number of steps from Eg.  These laws
leave out the error from the upper end of the sum, also of order h^2, which is
negligible here because the sum runs to about 200 eV.
Symbols: A strength, E0 resonance, C width, Eg gap, E photon energy, h grid
step, all in eV; eps_inf is a constant background; C < 2 E0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

FILM = (80.0, 5.0, 4.0, 3.0)      # A, E0, C, Eg in eV
EPS_INF = 2.0
CUTOFF = 200.0                    # eV, where the analytic tail takes over


def denominator(x, p):
    A, E0, C, Eg = p
    return (x**2 - E0**2)**2 + C**2 * x**2


def eps2_tl(x, p=FILM):
    """Zero below the gap: there x is replaced by Eg, where eps2 vanishes."""
    A, E0, C, Eg = p
    x = np.maximum(x, Eg)
    return A*E0*C*(x - Eg)**2 / (x*denominator(x, p))


def closed_terms(E, p=FILM):
    """Five terms of the closed form, and their sum with merged logarithms.

    eps_inf is not included.  The merged sum also holds at E = Eg.
    """
    A, E0, C, Eg = p
    al = np.sqrt(4*E0**2 - C**2)
    g2 = E0**2 - C**2/2
    z4 = (E**2 - g2)**2 + al**2*C**2/4
    a_ln = (Eg**2 - E0**2)*E**2 + Eg**2*C**2 - E0**2*(E0**2 + 3*Eg**2)
    a_at = (E**2 - E0**2)*(E0**2 + Eg**2) + Eg**2*C**2
    L = np.log((E0**2 + Eg**2 + al*Eg)/(E0**2 + Eg**2 - al*Eg))
    T = np.pi - np.arctan((2*Eg + al)/C) + np.arctan((al - 2*Eg)/C)
    t1 = A*C*a_ln/(2*np.pi*z4*al*E0)*L
    t2 = -A*a_at/(np.pi*z4*E0)*T
    t3 = (2*A*E0*Eg*(E**2 - g2)/(np.pi*z4*al)
          * (np.pi + 2*np.arctan(2*(g2 - Eg**2)/(al*C))))
    pre = A*E0*C/(np.pi*z4)
    with np.errstate(divide="ignore", invalid="ignore"):
        t4 = -pre*(E**2 + Eg**2)/E*np.log(abs(E - Eg)/(E + Eg))
        t5 = 2*pre*Eg*np.log(abs(E - Eg)*(E + Eg)
                             / np.sqrt(denominator(Eg, p)))
    d = abs(E - Eg)
    small = d**2*np.log(d) if d > 0 else 0.0
    merged = pre*((-small + (E + Eg)**2*np.log(E + Eg))/E
                  - Eg*np.log(denominator(Eg, p)))
    return np.array([t1, t2, t3, t4, t5]), t1 + t2 + t3 + merged


def closed_form(E, p=FILM):
    return closed_terms(E, p)[1]


def integrand(x, E, p=FILM):
    return 2/np.pi*x*eps2_tl(x, p)/(x**2 - E**2)


def adaptive_reference(E, p):
    """Principal value by adaptive quadrature, independent of both formulas."""
    Eg = p[3]
    opt = dict(limit=400, epsabs=1e-11, epsrel=1e-11)
    if E <= Eg:
        mid = Eg + 10.0
        near = quad(integrand, Eg, mid, args=(E, p), **opt)[0]
    else:
        mid = 2*E + 5.0
        near = quad(lambda x: 2/np.pi*x*eps2_tl(x, p)/(x + E), Eg, mid,
                    weight="cauchy", wvar=E, **opt)[0]
    return near + quad(integrand, mid, np.inf, args=(E, p), **opt)[0]


def alternate_sum(eps2, E, h, lower, upper):
    """Alternate-point sum and the upper edge of its last panel."""
    first = int(np.ceil((lower - E)/(2*h) - 0.5))
    last = int(np.ceil((upper - E)/(2*h)))
    x = E + (2*np.arange(first, last) + 1)*h
    return 2*h*np.sum(2/np.pi*x*eps2(x)/(x**2 - E**2)), E + 2*h*last


def tail(X, E, p=FILM):
    A, E0, C, Eg = p
    g2 = E0**2 - C**2/2
    return 2/np.pi*A*E0*C*(1/(3*X**3) - Eg/(2*X**4)
                           + (Eg**2 + 2*g2 + E**2)/(5*X**5)
                           - Eg*(2*g2 + E**2)/(3*X**6))


def alternate_rule(E, h):
    total, edge = alternate_sum(eps2_tl, E, h, FILM[3], CUTOFF)
    return total + tail(edge, E)


def skip_only_pole(E, h):
    """Every grid point except the singular one."""
    first = int(np.ceil((FILM[3] - E)/h))
    last = int(np.ceil((CUTOFF - E)/h))
    k = np.arange(first, last + 1)
    x = E + k[k != 0]*h
    return h*np.sum(integrand(x, E)) + tail(E + (last + 0.5)*h, E)


def endpoint_law(E, h):
    """Predicted error of the alternate-point rule for h << |E-Eg|."""
    A, E0, C, Eg = FILM
    H = 2*h
    th = ((E - Eg)/H + 0.5) % 1.0
    b3 = th*(th - 0.5)*(th - 1)
    b4 = th**4 - 2*th**3 + th**2 - 1/30
    D = denominator(Eg, FILM)
    dD = 4*Eg*(Eg**2 - E0**2) + 2*C**2*Eg
    G = 2/np.pi*A*E0*C/(D*(Eg**2 - E**2))
    dG = G*(-dD/D - 2*Eg/(Eg**2 - E**2))
    return -H**3/3*b3*G - H**4/4*b4*dG


# ---- symbolic identities behind the closed form
s, e, g, r, c = sp.symbols("s e g r c", positive=True)
gam2 = r**2 - c**2/2
Ds = (s - r**2)**2 + c**2*s
z4s = (e**2 - gam2)**2 + (4*r**2 - c**2)*c**2/4
P, Q = e**2 + g**2, g**2*(e**2 - 2*gam2) - r**4
assert sp.expand(Ds - (s - e**2)*(s + e**2 - 2*gam2) - z4s) == 0
assert sp.expand((s + g**2)*z4s - P*Ds + (P*s + Q)*(s - e**2)) == 0
assert sp.expand(r**2*P + Q - (e**2 - r**2)*(r**2 + g**2) - g**2*c**2) == 0
assert sp.expand(Q - r**2*P - (g**2 - r**2)*e**2 - g**2*c**2
                 + r**2*(r**2 + 3*g**2)) == 0

# ---- the two elementary integrals
A, E0, C, Eg = FILM
alpha = np.sqrt(4*E0**2 - C**2)
gamma2 = E0**2 - C**2/2
L_log = np.log((E0**2 + Eg**2 + alpha*Eg)/(E0**2 + Eg**2 - alpha*Eg))
T_atan = np.pi - np.arctan((2*Eg + alpha)/C) + np.arctan((alpha - 2*Eg)/C)
I_plus = quad(lambda x: (x**2 + E0**2)/denominator(x, FILM), Eg, np.inf)[0]
I_minus = quad(lambda x: (x**2 - E0**2)/denominator(x, FILM), Eg, np.inf)[0]
assert abs(I_plus - T_atan/C) < 1e-7
assert abs(I_minus - L_log/(2*alpha)) < 1e-7

# ---- closed form against adaptive principal-value integration
worst = 0.0
for p in (FILM, (50.0, 6.0, 1.0, 2.0), (50.0, 3.0, 2.0, 3.5)):
    for E in (1.0, 2.25, p[3], 3.2, 4.5, 5.0, 8.0):
        worst = max(worst, abs(closed_form(E, p) - adaptive_reference(E, p)))
assert worst < 1e-7
five, merged_value = closed_terms(4.5)
assert abs(five.sum() - merged_value) < 1e-11
static = quad(integrand, Eg, np.inf, args=(0.0,), epsabs=1e-11)[0]
assert abs(closed_form(1e-3) - static) < 1e-6

# ---- analytic tail
tail_num = quad(lambda u: integrand(1/u, 4.5)/u**2, 0, 1/CUTOFF,
                epsabs=0, epsrel=1e-10)[0]
assert abs(tail(CUTOFF, 4.5)/tail_num - 1) < 1e-5

print(f"A={A} eV, E0={E0} eV, C={C} eV, Eg={Eg} eV, eps_inf={EPS_INF}")
print(f"alpha = {alpha:.5f} eV, gamma^2 = {gamma2:.3f} eV^2")
print(f"L = {L_log:.6f}, T = {T_atan:.6f} rad")
print(f"zeta^4 at 4.5 eV = {denominator(4.5, FILM):.4f} eV^4")
for i, t in enumerate(five, 1):
    print(f"closed-form term {i} at 4.5 eV = {t:.6f}")
print(f"largest |closed form - adaptive integral| = {worst:.1e}")
print(f"tail beyond {CUTOFF:.0f} eV at 4.5 eV = {tail_num:.4e}")
for E in (2.25, Eg, 4.5):
    e1, e2 = EPS_INF + closed_form(E), float(eps2_tl(E))
    n = np.sqrt(e1 + 1j*e2)
    print(f"E={E} eV: eps1={e1:.6f} eps2={e2:.6f} n={n.real:.4f} k={n.imag:.4f}")
wavelength = const.h*const.c/(2.25*const.e)*1e9
print(f"wavelength at 2.25 eV = {wavelength:.1f} nm")
print(f"static electronic permittivity = {EPS_INF + static:.4f}")

# ---- convergence laws
E = 4.5
exact = closed_form(E)
for name, steps in (("gap on grid", [0.25, 0.125, 0.0625, 0.03125]),
                    ("gap off grid", [1.5/(m + 0.5) for m in (6, 12, 24, 48)])):
    errors = []
    for h in steps:
        errors.append(alternate_rule(E, h) - exact)
        print(f"{name}, E=4.5 eV: h={h:.5f} eV error={errors[-1]:.3e} "
              f"law={endpoint_law(E, h):.3e}")
    order = np.log(errors[-2]/errors[-1])/np.log(steps[-2]/steps[-1])
    print(f"{name}: observed order = {order:.3f}")
    assert abs(errors[-1]/endpoint_law(E, steps[-1]) - 1) < 0.03
    assert abs(order - (4 if name == "gap on grid" else 3)) < 0.15
# gap itself a node: (E-Eg)/h odd
h_odd = 1.5/41
assert abs((alternate_rule(E, h_odd) - exact)/endpoint_law(E, h_odd) - 1) < 0.03

K = 2/np.pi*A*E0*C/(2*Eg*denominator(Eg, FILM))
print(f"K at the gap = {K:.5f} eV^-2")
for h in (0.1, 0.05, 0.025):
    err = alternate_rule(Eg, h) - closed_form(Eg)
    print(f"E=Eg: h={h} eV error={err:.3e} law={h*h*K/6:.3e}")
assert abs(err/(h*h*K/6) - 1) < 0.02

slope = float(eps2_tl(E + 1e-4) - eps2_tl(E - 1e-4))/2e-4
for h in (0.125, 0.0625, 0.03125):
    err = skip_only_pole(E, h) - exact
    law = -h/np.pi*(slope + float(eps2_tl(E))/(2*E))
    print(f"skip only the pole: h={h:.5f} eV error={err:.3e} law={law:.3e}")
assert abs(err/law - 1) < 0.02

# ---- whole spectrum on one grid
h = 0.05
grid = Eg + h*np.arange(-40, 71)
scan = np.array([abs(alternate_rule(x, h) - closed_form(x)) for x in grid])
away = scan[abs(grid - Eg) > 0.499].max()
assert abs(grid[scan.argmax()] - Eg) < 1e-9
print(f"scan {grid[0]:.1f}-{grid[-1]:.1f} eV, h={h} eV: max error={scan.max():.2e} "
      f"at {grid[scan.argmax()]:.2f} eV")
print(f"max error at least 0.5 eV from the gap = {away:.2e}")
for E in (2.25, 4.5):
    lost = quad(integrand, 6.5, np.inf, args=(E,))[0]
    print(f"lost if the table stops at 6.5 eV, E={E} eV: {lost:.4f}")

# ---- some effects the model leaves out, sized at 2.25 eV
# The inputs are rough and illustrative, and the ranking depends on them.
# "free carriers" is the Drude term alone, without filling of the band.
E = 2.25
base = closed_form(E)
effects = {}
urbach = 0.1                                             # eV
log_slope = lambda x: (2/(x - Eg) - 1/x
                       - (4*x*(x*x - E0**2) + 2*C**2*x)/denominator(x, FILM))
join = brentq(lambda x: log_slope(x) - 1/urbach, Eg + urbach/2, Eg + 3*urbach)


def added_tail(x):
    """Exponential tail, joined in value and slope, minus the bare model."""
    t = float(eps2_tl(join))*np.exp((np.minimum(x, join) - join)/urbach)
    return np.where(x < join, t - eps2_tl(x), 0.0)


for x0 in (E, Eg):
    by_rule = alternate_sum(added_tail, x0, 0.0005, 0.0, 4.0)[0]
    by_quad = quad(lambda x: 2/np.pi*x*float(added_tail(x))/(x + x0), 0, join,
                   weight="cauchy", wvar=x0, limit=400, epsabs=1e-9)[0]
    assert abs(by_rule - by_quad) < 1e-6
    if x0 == E:
        effects["Urbach tail"] = by_rule
print(f"Urbach energy {urbach} eV, join at {join:.4f} eV, "
      f"eps2 at Eg = {float(added_tail(Eg)):.4f}")
print(f"Urbach tail: change of eps1 at Eg = {by_rule:.4f}")

density, mass, mobility = 1e19, 0.34, 10.0               # cm^-3, m_e, cm2/Vs
hbar_c = const.hbar*const.c/const.e*100                  # eV cm
rest = const.m_e*const.c**2/const.e                      # eV
plasma2 = 4*np.pi*density*const.alpha*hbar_c**3/(mass*rest)
damping = const.hbar/(mass*const.m_e*mobility*1e-4)      # eV
effects["free carriers"] = -plasma2/(E**2 + damping**2)
drude2 = lambda x: plasma2*damping/(x*(x*x + damping**2))
drude_kk = alternate_sum(drude2, E, 0.0025, 0.0, 400.0)[0]
assert abs(drude_kk/effects["free carriers"] - 1) < 1e-4
print(f"carriers {density:.0e} cm^-3, mass {mass} m, mobility {mobility} cm2/Vs: "
      f"plasma {np.sqrt(plasma2):.4f} eV, damping {damping:.4f} eV")

oscillator = lambda strength, w: strength*w*w/(w*w - E*E)
width = 0.3
lorentz2 = lambda x: 225*width*x/((225 - x*x)**2 + width**2*x*x)
lorentz_kk = alternate_sum(lorentz2, E, 0.0025, 0.0, 400.0)[0]
assert abs(lorentz_kk - oscillator(1.0, 15.0)) < 1e-4
static_total, phonon, high_band = 12.0, 0.04, 15.0       # -, eV, eV
effects["lattice"] = oscillator(static_total - EPS_INF - static, phonon)
effects["higher bands"] = oscillator(EPS_INF - 1, high_band) - (EPS_INF - 1)
print(f"static permittivity {static_total}, phonon {phonon} eV, "
      f"higher band {high_band} eV")
shift = -0.5e-3*50                                       # eV for a 50 K rise
effects["50 K warmer"] = closed_form(E, (A, E0 + shift, C, Eg + shift)) - base
print(f"gap and resonance shift for a 50 K rise = {shift*1e3:.1f} meV")
for name, change in effects.items():
    print(f"{name}: change of eps1 at 2.25 eV = {change:.5f}")
largest = max(effects, key=lambda k: abs(effects[k]))
index = np.sqrt(EPS_INF + base)
new_index = np.sqrt(EPS_INF + base + effects[largest])
print(f"largest: {largest}, change of index = {new_index - index:.5f}")
print("all good")
```

Printed output:

```
A=80.0 eV, E0=5.0 eV, C=4.0 eV, Eg=3.0 eV, eps_inf=2.0
alpha = 9.16515 eV, gamma^2 = 17.000 eV^2
L = 2.246462, T = 2.498092 rad
zeta^4 at 4.5 eV = 346.5625 eV^4
closed-form term 1 at 4.5 eV = -10.662025
closed-form term 2 at 4.5 eV = 0.642444
closed-form term 3 at 4.5 eV = 3.099030
closed-form term 4 at 4.5 eV = 15.373619
closed-form term 5 at 4.5 eV = -5.073207
largest |closed form - adaptive integral| = 4.9e-15
tail beyond 200 eV at 4.5 eV = 4.1526e-05
E=2.25 eV: eps1=4.062382 eps2=0.000000 n=2.0155 k=0.0000
E=3.0 eV: eps1=4.489610 eps2=0.000000 n=2.1189 k=0.0000
E=4.5 eV: eps1=5.379861 eps2=2.308386 n=2.3700 k=0.4870
wavelength at 2.25 eV = 551.0 nm
static electronic permittivity = 3.7502
gap on grid, E=4.5 eV: h=0.25000 eV error=7.607e-05 law=7.977e-05
gap on grid, E=4.5 eV: h=0.12500 eV error=4.924e-06 law=4.986e-06
gap on grid, E=4.5 eV: h=0.06250 eV error=3.106e-07 law=3.116e-07
gap on grid, E=4.5 eV: h=0.03125 eV error=1.944e-08 law=1.948e-08
gap on grid: observed order = 3.998
gap off grid, E=4.5 eV: h=0.23077 eV error=-3.330e-04 law=-3.441e-04
gap off grid, E=4.5 eV: h=0.12000 eV error=-4.819e-05 law=-4.863e-05
gap off grid, E=4.5 eV: h=0.06122 eV error=-6.460e-06 law=-6.475e-06
gap off grid, E=4.5 eV: h=0.03093 eV error=-8.354e-07 law=-8.359e-07
gap off grid: observed order = 2.995
K at the gap = 0.42441 eV^-2
E=Eg: h=0.1 eV error=7.074e-04 law=7.074e-04
E=Eg: h=0.05 eV error=1.768e-04 law=1.768e-04
E=Eg: h=0.025 eV error=4.421e-05 law=4.421e-05
skip only the pole: h=0.12500 eV error=-9.675e-02 law=-9.675e-02
skip only the pole: h=0.06250 eV error=-4.838e-02 law=-4.838e-02
skip only the pole: h=0.03125 eV error=-2.419e-02 law=-2.419e-02
scan 1.0-6.5 eV, h=0.05 eV: max error=1.77e-04 at 3.00 eV
max error at least 0.5 eV from the gap = 1.28e-06
lost if the table stops at 6.5 eV, E=2.25 eV: 0.8523
lost if the table stops at 6.5 eV, E=4.5 eV: 1.1267
Urbach energy 0.1 eV, join at 3.1983 eV, eps2 at Eg = 0.0071
Urbach tail: change of eps1 at Eg = 0.0029
carriers 1e+19 cm^-3, mass 0.34 m, mobility 10.0 cm2/Vs: plasma 0.2014 eV, damping 0.3405 eV
static permittivity 12.0, phonon 0.04 eV, higher band 15.0 eV
gap and resonance shift for a 50 K rise = -25.0 meV
Urbach tail: change of eps1 at 2.25 eV = 0.00087
free carriers: change of eps1 at 2.25 eV = -0.00783
lattice: change of eps1 at 2.25 eV = -0.00261
higher bands: change of eps1 at 2.25 eV = 0.02302
50 K warmer: change of eps1 at 2.25 eV = 0.02871
largest: 50 K warmer, change of index = 0.00711
all good
```
